# Becke's Half-and-Half Functional from the Adiabatic Connection: a numerical check

```python
# Result under test: the half-and-half exchange-correlation energy
#   E_xc = (1/2) E_x_exact + (1/2) (E_x_LSDA + U_c_LSDA),
# a two-point trapezoid rule for E_xc = integral of W(lambda) from 0 to 1.
# Symbols (Hartree atomic units):
#   lambda : strength of the electron repulsion, at fixed density
#   W      : expectation value of the repulsion minus the Hartree energy
#   E_c    : correlation energy; U_c : its potential part at lambda = 1
#   r_s    : radius of the sphere that holds one electron on average
# LSDA is the local spin-density approximation.
import numpy as np
from scipy.optimize import brentq
from scipy.constants import physical_constants
from pyscf import gto, scf, dft, cc
from pyscf.dft import libxc, numint

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def unit_interval_rule(count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    return 0.5 * (nodes + 1.0), 0.5 * weights


# ---------------------------------------------------------------
# Two electrons on two sites: exact adiabatic connection
# ---------------------------------------------------------------
HOPPING = 0.5


def dimer_state(coupling, repulsion, bias):
    """Singlet ground state: density difference, kinetic, repulsion."""
    hop = -np.sqrt(2.0) * HOPPING
    hamiltonian = np.array([
        [coupling * repulsion + bias, 0.0, hop],
        [0.0, coupling * repulsion - bias, hop],
        [hop, hop, 0.0]])
    c = np.linalg.eigh(hamiltonian)[1][:, 0]
    difference = 2.0 * (c[0]**2 - c[1]**2)
    kinetic = 2.0 * hop * c[2] * (c[0] + c[1])
    return difference, kinetic, repulsion * (c[0]**2 + c[1]**2)


def dimer_connection(repulsion, bias_full):
    target, kinetic_full, repulsion_full = dimer_state(
        1.0, repulsion, bias_full)
    n1, n2 = 1.0 + target / 2.0, 1.0 - target / 2.0
    hartree = 0.5 * repulsion * (n1**2 + n2**2)

    def state_at_fixed_density(coupling):
        bias = brentq(
            lambda b: dimer_state(coupling, repulsion, b)[0] - target,
            0.0, 20.0, xtol=1e-14, rtol=1e-14)
        return dimer_state(coupling, repulsion, bias)

    def w(coupling):
        return state_at_fixed_density(coupling)[2] - hartree

    nodes, weights = unit_interval_rule(20)
    curve = np.array([w(x) for x in nodes])
    frozen = np.array([dimer_state(x, repulsion, bias_full)[2] - hartree
                       for x in nodes])
    kinetic_free = state_at_fixed_density(0.0)[1]
    return dict(
        difference=target, hartree=hartree, w0=w(0.0), w1=w(1.0),
        defined=kinetic_full + repulsion_full - kinetic_free - hartree,
        integral=weights @ curve, frozen=weights @ frozen,
        nodes=nodes, curve=curve)


DIMER_U, DIMER_BIAS, WEAK_U = 2.0, 0.5, 0.1
dimer = dimer_connection(DIMER_U, DIMER_BIAS)
dimer_trapezoid = 0.5 * (dimer["w0"] + dimer["w1"])
chord = dimer["w0"] + dimer["nodes"] * (dimer["w1"] - dimer["w0"])
assert abs(dimer["defined"] - dimer["integral"]) < 1e-8
assert abs(dimer["w0"] + 0.5 * dimer["hartree"]) < 1e-10
assert abs(dimer["frozen"] - dimer["defined"]) > 1e-3
assert np.all(dimer["curve"] < chord)
assert dimer_trapezoid > dimer["defined"]

weak = dimer_connection(WEAK_U, DIMER_BIAS)
weak_ratio = (0.5 * (weak["w1"] - weak["w0"])
              / (weak["defined"] - weak["w0"]))
strong_ratio = (0.5 * (dimer["w1"] - dimer["w0"])
                / (dimer["defined"] - dimer["w0"]))
assert abs(weak_ratio - 1.0) < 0.03
assert abs(weak_ratio - 1.0) < abs(strong_ratio - 1.0)

# ---------------------------------------------------------------
# Uniform gas, ring diagrams: coupling dependence and r_s dependence
# ---------------------------------------------------------------
points, point_weights = unit_interval_rule(80)
half_line = points / (1.0 - points)
half_line_weights = point_weights / (1.0 - points)**2
Q, FREQ = np.meshgrid(half_line, half_line, indexing="ij")
AREA = np.outer(half_line_weights, half_line_weights)
LINDHARD = (1.0
            + (FREQ**2 + 1.0 - Q**2 / 4.0) / (2.0 * Q)
            * np.log1p(2.0 * Q / (FREQ**2 + (1.0 - Q / 2.0)**2))
            - FREQ * (np.arctan((1.0 + Q / 2.0) / FREQ)
                      + np.arctan((1.0 - Q / 2.0) / FREQ)))


def ring_correlation(radius, coupling=1.0):
    """Correlation energy per electron and its coupling derivative."""
    k_fermi = (9.0 * np.pi / 4.0)**(1.0 / 3.0) / radius
    a = 2.0 * LINDHARD / (np.pi * k_fermi * Q**2)
    measure = 3.0 * k_fermi**2 / (4.0 * np.pi) * AREA * Q**3
    energy = np.sum(measure * (np.log1p(coupling * a) - coupling * a))
    potential = np.sum(measure * (a / (1.0 + coupling * a) - a))
    return energy, potential


GAS_RS, STEP = 2.0, 1e-3
gas_energy, gas_potential = ring_correlation(GAS_RS)
gas_slope = (ring_correlation(GAS_RS + STEP)[0]
             - ring_correlation(GAS_RS - STEP)[0]) / (2.0 * STEP)
gas_virial = 2.0 * gas_energy + GAS_RS * gas_slope
assert abs(gas_potential - gas_virial) < 1e-6
assert abs(ring_correlation(GAS_RS, 0.5)[0]
           - 0.25 * ring_correlation(0.5 * GAS_RS)[0]) < 1e-8

# ---------------------------------------------------------------
# Nitrogen atom and molecule on LSDA orbitals
# ---------------------------------------------------------------
BASIS, BOND = "cc-pvtz", 1.10


def local_correlation(up, down, weights):
    """E_c and U_c of the local approximation from spin potentials."""
    energy, potential = libxc.eval_xc(
        ",LDA_C_PW_MOD", (up, down), spin=1, deriv=1)[:2]
    v_up, v_down = potential[0][:, 0], potential[0][:, 1]
    density_energy = (up + down) * energy
    e_c = weights @ density_energy
    u_c = weights @ (5.0 * density_energy
                     - 3.0 * (up * v_up + down * v_down))
    return e_c, u_c


def study_species(geometry, spin, frozen_orbitals):
    mol = gto.M(atom=geometry, basis=BASIS, spin=spin, verbose=0)
    mf = dft.UKS(mol)
    mf.xc = "LDA_X,LDA_C_PW_MOD"
    mf.conv_tol = 1e-9
    mf.kernel()
    assert mf.converged
    dm = np.asarray(mf.make_rdm1())
    total_dm = dm[0] + dm[1]
    coulomb, exchange = scf.hf.get_jk(mol, dm)
    hartree = 0.5 * np.einsum("ij,ji", total_dm, coulomb[0] + coulomb[1])
    e_x = -0.5 * np.einsum("sij,sji", dm, exchange)
    base = (mol.energy_nuc() + hartree
            + np.einsum("ij,ji", total_dm, mf.get_hcore()))

    weights = mf.grids.weights
    ao = numint.eval_ao(mol, mf.grids.coords)
    up, down = [np.maximum(numint.eval_rho(mol, ao, d), 0.0) for d in dm]
    e_x_local = (-0.75 * (6.0 / np.pi)**(1.0 / 3.0)
                 * (weights @ (up**(4.0 / 3.0) + down**(4.0 / 3.0))))
    e_c, u_c = local_correlation(up, down, weights)
    assert abs(base + e_x_local + e_c - mf.e_tot) < 1e-5

    def scaled_energy(lam):
        return lam**2 * local_correlation(
            up / lam**3, down / lam**3, lam**3 * weights)[0]

    h = 1e-3
    slope = (scaled_energy(1.0 + h) - scaled_energy(1.0 - h)) / (2.0 * h)
    assert abs(slope - u_c) < 1e-4
    # lambda = s*s softens the logarithm at weak coupling
    s_nodes, s_weights = unit_interval_rule(16)
    integral = 0.0
    for s, weight in zip(s_nodes, s_weights):
        lam = s * s
        curve = lam * local_correlation(
            up / lam**3, down / lam**3, lam**3 * weights)[1]
        integral += 2.0 * s * weight * curve
    assert abs(integral - e_c) < 1e-4
    assert 0.5 * u_c > e_c

    hf = scf.UHF(mol) if spin else scf.RHF(mol)
    hf.conv_tol = 1e-9
    hf.kernel()
    assert hf.converged
    cluster = cc.CCSD(hf, frozen=frozen_orbitals)
    cluster.kernel()
    assert cluster.converged
    reference = cluster.e_tot + cluster.ccsd_t()
    pieces = {"exact exchange E_x": e_x, "LSDA exchange": e_x_local,
              "LSDA E_c": e_c, "LSDA U_c": u_c,
              "LSDA E_c from lambda integral": integral}
    totals = {
        "exact exchange only": base + e_x,
        "LSDA": base + e_x_local + e_c,
        "half-and-half, true trapezoid":
            base + 0.5 * e_x + 0.5 * (e_x_local + u_c),
        "half-and-half, full E_c":
            base + 0.5 * (e_x + e_x_local) + e_c,
        "mistaken, half of E_c":
            base + 0.5 * (e_x + e_x_local + e_c),
        "CCSD(T) reference": reference}
    return pieces, totals


atom_pieces, atom_totals = study_species("N 0 0 0", 3, 1)
mol_pieces, mol_totals = study_species(
    "N 0 0 0; N 0 0 %.6f" % BOND, 0, 2)
binding = {name: (2.0 * atom_totals[name] - mol_totals[name]) * HARTREE_EV
           for name in mol_totals}
reference_binding = binding["CCSD(T) reference"]
trapezoid_error = binding["half-and-half, true trapezoid"] - reference_binding
local_error = binding["LSDA"] - reference_binding
exchange_error = binding["exact exchange only"] - reference_binding
assert local_error > 0.0 > exchange_error
assert abs(trapezoid_error) < min(abs(local_error), abs(exchange_error))

# ---------------------------------------------------------------
# Output
# ---------------------------------------------------------------
print("TWO-SITE MODEL (model energy units)")
print(f"hopping {HOPPING}, repulsion {DIMER_U}, bias {DIMER_BIAS}")
print(f"density difference n1-n2       {dimer['difference']:.5f}")
print(f"Hartree energy                 {dimer['hartree']:.5f}")
print(f"W at lambda=0                  {dimer['w0']:.5f}")
print(f"W at lambda=1                  {dimer['w1']:.5f}")
print(f"E_xc from definition           {dimer['defined']:.5f}")
print(f"E_xc from lambda integral      {dimer['integral']:.5f}")
print(f"integral, potential frozen     {dimer['frozen']:.5f}")
print(f"trapezoid, exact end points    {dimer_trapezoid:.5f}")
print(f"trapezoid E_c / exact E_c      {strong_ratio:.4f}")
print(f"same ratio at repulsion {WEAK_U}    {weak_ratio:.4f}")
print("UNIFORM GAS, RING DIAGRAMS (hartree per electron)")
print(f"r_s = {GAS_RS} bohr, E_c             {gas_energy:.6f}")
print(f"U_c from coupling derivative   {gas_potential:.6f}")
print(f"U_c from 2 E_c + r_s dE_c/dr_s {gas_virial:.6f}")
print(f"NITROGEN, {BASIS}, bond {BOND:.2f} angstrom")
print("Pieces in hartree:                    N          N2")
for name in mol_pieces:
    print(f"{name:30s} {atom_pieces[name]:11.5f} {mol_pieces[name]:11.5f}")
print("Total energies in hartree:            N          N2")
for name in mol_totals:
    print(f"{name:30s} {atom_totals[name]:11.5f} {mol_totals[name]:11.5f}")
print(f"1 hartree = {HARTREE_EV:.6f} eV")
print("Atomization energy and deviation from reference, eV:")
for name, value in binding.items():
    print(f"{name:30s} {value:8.3f} {value - reference_binding:8.3f}")
print("finished without a failed check")
```

Printed output:

```
TWO-SITE MODEL (model energy units)
hopping 0.5, repulsion 2.0, bias 0.5
density difference n1-n2       -0.12748
Hartree energy                 2.00813
W at lambda=0                  -1.00406
W at lambda=1                  -1.68525
E_xc from definition           -1.40805
E_xc from lambda integral      -1.40805
integral, potential frozen     -1.31985
trapezoid, exact end points    -1.34466
trapezoid E_c / exact E_c      0.8431
same ratio at repulsion 0.1    0.9913
UNIFORM GAS, RING DIAGRAMS (hartree per electron)
r_s = 2.0 bohr, E_c             -0.061802
U_c from coupling derivative   -0.100420
U_c from 2 E_c + r_s dE_c/dr_s -0.100420
NITROGEN, cc-pvtz, bond 1.10 angstrom
Pieces in hartree:                    N          N2
exact exchange E_x                -6.55498   -13.04455
LSDA exchange                     -5.86491   -11.82854
LSDA E_c                          -0.42608    -0.94123
LSDA U_c                          -0.70071    -1.55056
LSDA E_c from lambda integral     -0.42608    -0.94123
Total energies in hartree:            N          N2
exact exchange only              -54.39286  -108.95797
LSDA                             -54.12888  -108.68319
half-and-half, true trapezoid    -54.39818  -109.12525
half-and-half, full E_c          -54.47391  -109.29120
mistaken, half of E_c            -54.26087  -108.82058
CCSD(T) reference                -54.51471  -109.37390
1 hartree = 27.211386 eV
Atomization energy and deviation from reference, eV:
exact exchange only               4.687   -4.687
LSDA                             11.577    2.203
half-and-half, true trapezoid     8.949   -0.425
half-and-half, full E_c           9.344   -0.030
mistaken, half of E_c             8.132   -1.242
CCSD(T) reference                 9.374    0.000
finished without a failed check
```
